# Dipolar Coupling of Two Perpendicular Bits and Its Finite-Size Limit: test program

```python
"""Dipolar disturbance between two coplanar, perpendicularly magnetized disks.

Result under test: the volume-averaged stray field on the neighbor is
    B_av = K * B_dip,   B_dip = -mu0 m / (4 pi d^3),
    K = 1 + (9R^2-3t^2)/(4d^2)
          + (375R^4/64 - 75R^2t^2/16 + 5t^4/8)/d^4 + O(d^-6).
R: disk radius, t: thickness, d: center spacing, m: moment of one disk,
Ms: magnetization, Bk: effective anisotropy field of one disk.
The point-dipole law fails at tolerance eps where K - 1 = eps.
"""
import numpy as np
from scipy.constants import mu_0, k as k_B, pi
from scipy.optimize import brentq, minimize_scalar
from scipy.special import j0, j1


def disk_nodes(n_radial, n_angle):
    """Points in the unit disk and weights that sum to one."""
    x, w = np.polynomial.legendre.leggauss(n_radial)
    r = (x + 1) / 2
    phi = 2 * pi * (np.arange(n_angle) + 0.5) / n_angle
    px = np.outer(r, np.cos(phi)).ravel()
    py = np.outer(r, np.sin(phi)).ravel()
    weight = np.repeat(w * r / n_angle, n_angle)
    return px, py, weight


PX, PY, PW = disk_nodes(20, 64)


def ratio_charges(d, R, t):
    """K from the interaction of the charged disk faces."""
    dx = d + R * (PX[:, None] - PX[None, :])
    dy = R * (PY[:, None] - PY[None, :])
    rho2 = dx * dx + dy * dy
    rho = np.sqrt(rho2)
    slant = np.sqrt(rho2 + t * t)
    # 2/rho - 2/slant, written without cancellation, divided by t^2
    kernel = 2 / (rho * slant * (rho + slant))
    return d**3 * (PW @ kernel @ PW)


def ratio_bessel(d, R, t):
    """K from the Fourier-Bessel form of the same energy."""
    x, w = np.polynomial.legendre.leggauss(16)
    q = (np.arange(2000)[:, None] + (x + 1) / 2).ravel()
    wq = np.tile(w / 2, 2000)
    f = j1(q)**2 * j0(q * d / R) * (-np.expm1(-q * t / R)) / q**2
    energy = 2 * pi * R**3 * np.sum(wq * f)
    point_energy = (pi * R**2 * t)**2 / (4 * pi * d**3)
    return energy / point_energy


def coefficients(R, t):
    second = (9 * R**2 - 3 * t**2) / 4
    fourth = 375 * R**4 / 64 - 75 * R**2 * t**2 / 16 + 5 * t**4 / 8
    return second, fourth


def ratio_series(d, R, t):
    second, fourth = coefficients(R, t)
    return 1 + second / d**2 + fourth / d**4


def volume_nodes(R, t):
    x, y, w = disk_nodes(10, 24)
    z, wz = np.polynomial.legendre.leggauss(4)
    points = np.column_stack([np.tile(R * x, 4), np.tile(R * y, 4),
                              np.repeat(z * t / 2, len(x))])
    return points, np.outer(wz / 2, w).ravel()


def dipole_sum(targets, sources, weights, moment):
    """Bx and Bz at targets from a volume filled with z dipoles."""
    s = targets[:, None, :] - sources[None, :, :]
    r2 = np.sum(s * s, axis=2)
    pref = mu_0 * moment / (4 * pi)
    bx = pref * ((3 * s[:, :, 2] * s[:, :, 0] / r2**2.5) @ weights)
    bz = pref * (((3 * s[:, :, 2]**2 - r2) / r2**2.5) @ weights)
    return bx, bz


nm = 1e-9
R, t, d = 20 * nm, 2 * nm, 80 * nm
Ms, Bk, T = 1.0e6, 0.2, 300.0
m = pi * R**2 * t * Ms
B_dip = -mu_0 * m / (4 * pi * d**3)
K = ratio_charges(d, R, t)
B_av = K * B_dip

# Definition by volume dipoles against the surface-charge result.
src, vw = volume_nodes(R, t)
tgt = src + np.array([d, 0.0, 0.0])
bx, bz = dipole_sum(tgt, src, vw, m)
assert abs((vw @ bz) / B_av - 1) < 1e-6
upper = src[:, 2] > 0
bx_upper = np.sum(vw[upper] * bx[upper]) / np.sum(vw[upper])
assert abs(bx_upper) > 1e-3 * abs(B_dip)
assert abs(vw @ bx) < 1e-9 * abs(bx_upper)

# Field at the neighbor's center: half of the leading correction.
def center_ratio(spacing):
    point = np.array([[spacing, 0.0, 0.0]])
    b = dipole_sum(point, src, vw, m)[1][0]
    return b / (-mu_0 * m / (4 * pi * spacing**3))


K_center = center_ratio(d)
far = 40 * R
half = (center_ratio(far) - 1) / (ratio_charges(far, R, t) - 1)
assert abs(half - 0.5) < 0.005

# Surface charges against the Fourier-Bessel integral.
spacings = np.array([45, 50, 60, 80, 100, 150, 200]) * nm
K_table = np.array([ratio_charges(s, R, t) for s in spacings])
for s, value in zip(spacings, K_table):
    if s <= 100.5 * nm:
        assert abs(ratio_bessel(s, R, t) / value - 1) < 1e-4
assert np.all(np.diff(K_table) < 0)

# The remainder after the d^-4 term must fall as d^-6.
rem = [ratio_charges(s, 1.0, 0.5) - ratio_series(s, 1.0, 0.5)
       for s in (15.0, 30.0)]
order_rem = np.log2(rem[0] / rem[1])
assert abs(order_rem - 6) < 0.1
# At t = sqrt(3) R the d^-2 correction must vanish, leaving d^-4.
rem = [ratio_charges(s, 1.0, np.sqrt(3)) - 1 for s in (15.0, 30.0)]
order_magic = np.log2(rem[0] / rem[1])
assert abs(order_magic - 4) < 0.1

# Barriers by maximizing the single-domain energy over the angle.
Eb = m * Bk / 2
h = abs(B_av) / Bk


def barrier_numeric(field):
    def reduced(theta):
        return np.sin(theta)**2 - 2 * field / Bk * np.cos(theta)
    top = minimize_scalar(lambda a: -reduced(a), bounds=(0.1, pi - 0.1),
                          method="bounded", options={"xatol": 1e-9})
    return Eb * (-top.fun - reduced(0.0))


E_up = barrier_numeric(B_av)
E_down = barrier_numeric(-B_av)
assert abs(E_up / (Eb * (1 - h)**2) - 1) < 1e-9
assert abs(E_down / (Eb * (1 + h)**2) - 1) < 1e-9
assert abs((E_down - E_up) / (2 * m * abs(B_av)) - 1) < 1e-6

# Breakdown spacings from the full integral.
tolerances = [0.01, 0.05, 0.10, 0.20, 0.50]
second, fourth = coefficients(R, t)
rows = []
for eps in tolerances:
    full = nm * brentq(lambda s: ratio_charges(s * nm, R, t) - 1 - eps,
                       45.0, 1000.0, xtol=1e-6)
    lead = np.sqrt(second / eps)
    inv_d2 = (-second + np.sqrt(second**2 + 4 * fourth * eps)) / (2 * fourth)
    rows.append((eps, lead, 1 / np.sqrt(inv_d2), full))
assert abs(rows[0][1] / rows[0][3] - 1) < 0.01
assert all(abs(r[2] - r[3]) < abs(r[1] - r[3]) for r in rows)
thin = [brentq(lambda s: ratio_charges(s, 1.0, 1e-3) - 1 - eps, 2.25, 50.0)
        for eps in (0.01, 0.10)]

kT = k_B * T
U_dip = m * abs(B_dip)
U_full = m * abs(B_av)
print(f"Radius R = {R/nm:.1f} nm, thickness t = {t/nm:.1f} nm")
print(f"Main center spacing d = {d/nm:.1f} nm")
print(f"Magnetization Ms = {Ms/1e6:.2f} MA/m")
print(f"Anisotropy field Bk = {Bk:.2f} T, temperature T = {T:.0f} K")
print(f"Moment m = {m:.4e} A m^2")
print(f"Point-dipole field B_dip = {B_dip*1e3:.4f} mT")
print(f"Volume-averaged field B_av = {B_av*1e3:.4f} mT")
print(f"Field at neighbor center = {K_center*B_dip*1e3:.4f} mT")
print(f"K = {K:.5f}, center ratio = {K_center:.5f} (no unit)")
print(f"d^-2 term at main d = {second/d**2:.5f} (no unit)")
print(f"d^-4 term at main d = {fourth/d**4:.5f} (no unit)")
print(f"Far-field center/average correction = {half:.4f} (no unit)")
print(f"Mean Bx, upper half of neighbor = {bx_upper*1e3:.5f} mT")
print(f"Point pair energy U_dip = {U_dip:.4e} J")
print(f"Full pair energy U = {U_full:.4e} J = {U_full/kT:.4f} kT")
print(f"Thermal energy kT = {kT:.4e} J")
print(f"Isolated barrier Eb = {Eb:.4e} J = {Eb/kT:.3f} kT")
print(f"h = |B_av|/Bk = {h:.6f} (no unit)")
print(f"Barrier, neighbor up = {E_up/kT:.3f} kT")
print(f"Barrier, neighbor down = {E_down/kT:.3f} kT")
print(f"Barrier difference = {(E_down-E_up)/kT:.4f} kT")
print(f"Lifetime ratio down/up = {np.exp((E_down-E_up)/kT):.4f} (no unit)")
print("Spacing table: d (nm), B_dip (mT), B_av (mT), K, series K")
for s, value in zip(spacings, K_table):
    b = -mu_0 * m / (4 * pi * s**3) * 1e3
    print(f"  {s/nm:5.0f} {b:9.4f} {b*value:9.4f} {value:8.4f}"
          f" {ratio_series(s, R, t):8.4f}")
print("Breakdown: tolerance (%), d (nm) leading, two-term, full; full d/R")
for eps, lead, two, full in rows:
    print(f"  {100*eps:4.0f} {lead/nm:8.2f} {two/nm:8.2f}"
          f" {full/nm:8.2f} {full/R:8.3f}")
print(f"Thin-disk breakdown d/R at 1% = {thin[0]:.3f} (no unit)")
print(f"Thin-disk breakdown d/R at 10% = {thin[1]:.3f} (no unit)")
print(f"Measured remainder order = {order_rem:.3f} (no unit)")
print(f"Measured order at t = sqrt(3) R = {order_magic:.3f} (no unit)")
print("verified")
```

It prints:

```
Radius R = 20.0 nm, thickness t = 2.0 nm
Main center spacing d = 80.0 nm
Magnetization Ms = 1.00 MA/m
Anisotropy field Bk = 0.20 T, temperature T = 300 K
Moment m = 2.5133e-18 A m^2
Point-dipole field B_dip = -0.4909 mT
Volume-averaged field B_av = -0.5733 mT
Field at neighbor center = -0.5276 mT
K = 1.16784, center ratio = 1.07492 (no unit)
d^-2 term at main d = 0.14016 (no unit)
d^-4 term at main d = 0.02271 (no unit)
Far-field center/average correction = 0.4995 (no unit)
Mean Bx, upper half of neighbor = 0.01250 mT
Point pair energy U_dip = 1.2337e-21 J
Full pair energy U = 1.4408e-21 J = 0.3478 kT
Thermal energy kT = 4.1419e-21 J
Isolated barrier Eb = 2.5133e-19 J = 60.679 kT
h = |B_av|/Bk = 0.002866 (no unit)
Barrier, neighbor up = 60.331 kT
Barrier, neighbor down = 61.027 kT
Barrier difference = 0.6957 kT
Lifetime ratio down/up = 2.0051 (no unit)
Spacing table: d (nm), B_dip (mT), B_av (mT), K, series K
     45   -2.7581   -5.5449   2.0104   1.6698
     50   -2.0106   -3.3025   1.6425   1.5076
     60   -1.1636   -1.5770   1.3553   1.3209
     80   -0.4909   -0.5733   1.1678   1.1629
    100   -0.2513   -0.2765   1.1002   1.0990
    150   -0.0745   -0.0776   1.0418   1.0417
    200   -0.0314   -0.0321   1.0230   1.0230
Breakdown: tolerance (%), d (nm) leading, two-term, full; full d/R
     1   299.50   301.21   301.23   15.061
     5   133.94   137.56   137.78    6.889
    10    94.71    99.54   100.09    5.005
    20    66.97    73.17    74.46    3.723
    50    42.36    50.29    53.70    2.685
Thin-disk breakdown d/R at 1% = 15.087 (no unit)
Thin-disk breakdown d/R at 10% = 5.013 (no unit)
Measured remainder order = 6.011 (no unit)
Measured order at t = sqrt(3) R = 4.001 (no unit)
verified
```
